# How the bands of N-layer graphene respond to a change of parameter

**Question.** A model stack of five Bernal-stacked graphene layers has known bands near a corner of the in-plane Brillouin zone. One parameter is changed. Which masses, gaps and band overlaps respond, with what sign, and by how much?

## The model

Each layer contributes two orbitals. The $\alpha$ site has a neighbour directly above or below it in each adjacent layer; the $\beta$ site has none. Let $\kappa$ be the in-plane wave vector measured from the corner, $a$ the in-plane lattice constant, and $\sigma=\tfrac{\sqrt3}{2}a\kappa$. All terms are kept to first order in $\kappa$. The couplings are:

- $\gamma_0\sigma$ between $\alpha$ and $\beta$ in one layer;
- $\gamma_1$ between $\alpha$ sites in adjacent layers;
- $-\gamma_4\sigma$ between $\alpha$ and $\beta$ in adjacent layers;
- $\gamma_2/2$ between $\beta$ sites, and $\gamma_5/2$ between $\alpha$ sites, two layers apart.

The site energies are $\gamma_2/2$ per adjacent layer for $\beta$, and $\Delta$ plus $\gamma_5/2$ per adjacent layer for $\alpha$. The direct coupling $\gamma_3$ between $\beta$ sites in adjacent layers is set to zero. The $\alpha$–$\beta$ couplings also carry a phase $e^{\pm i\varphi}$, where $\varphi$ is the direction of $\kappa$. Its sign depends on the layer of the $\beta$ site alone, so it can be absorbed into the $\beta$ orbitals.

Let $A$ be the matrix with entry 1 between adjacent layers and 0 elsewhere. Its square has the number of adjacent layers on the diagonal and 1 between layers two apart. Every block of the Hamiltonian is therefore a polynomial in $A$:

$$H_{\alpha\alpha}=\Delta+\gamma_1A+\tfrac12\gamma_5A^2,\qquad H_{\beta\beta}=\tfrac12\gamma_2A^2,\qquad H_{\alpha\beta}=(\gamma_0-\gamma_4A)\sigma .$$

The eigenvectors of $A$ are standing waves $\sin[nj\pi/(N+1)]$ over the layers $n$, with eigenvalues

$$G_j=2\cos\frac{j\pi}{N+1},\qquad j=1,\dots,N .$$

The stack thus splits into $N$ separate two-band problems:

$$(E-E_\beta)(E-E_\alpha)=\tfrac34a^2\kappa^2(\gamma_0-\gamma_4G)^2,$$

$$E_\alpha=\Delta+\gamma_1G+\tfrac12\gamma_5G^2,\qquad E_\beta=\tfrac12\gamma_2G^2 .$$

In the infinite crystal $G=2\cos(k_zc/2)$, where $c$ spans two layers. At $\kappa=0$ the same expressions then give the Slonczewski-Weiss-McClure levels along the edge H-K-H, with $G=0$ at H and $G=2$ at K. Opposite values of $G$ give the two $\alpha$ levels and a doubly degenerate $\beta$ level.

## What to read off

The two roots are

$$E=\frac{E_\alpha+E_\beta}{2}\pm\sqrt{\frac{(E_\alpha-E_\beta)^2}{4}+(\gamma_0-\gamma_4G)^2\sigma^2}.$$

For $\gamma_0\neq\gamma_4G$ the upper root rises with $\kappa$ and the lower root falls, so all band edges lie at $\kappa=0$.

Take a pair $G=\pm g$ with $g>0$, and let $\gamma_1g$ be large enough that $E_\alpha$ lies above $E_\beta$ for $+g$ and below it for $-g$. An electron band (from $-g$) and a hole band (from $+g$) then touch at $\tfrac12\gamma_2g^2$. Expanding the roots to order $\kappa^2$ gives their masses, both counted positive:

$$m_e=\frac{2\hbar^2\left[\gamma_1g-\Delta-\tfrac12(\gamma_5-\gamma_2)g^2\right]}{3a^2(\gamma_0+\gamma_4g)^2},\qquad
m_h=\frac{2\hbar^2\left[\gamma_1g+\Delta+\tfrac12(\gamma_5-\gamma_2)g^2\right]}{3a^2(\gamma_0-\gamma_4g)^2}.$$

For odd $N$ there is also one block with $G=0$. With $\Delta=0$ it is a cone, $E=\pm\gamma_0\sigma$, of velocity $v=\sqrt3\,a\gamma_0/(2\hbar)$.

## Starting point

The assumed parameters are $a$ = 0.25 nm, $\gamma_0$ = 3 eV and $\gamma_1$ = 0.4 eV. All others start at zero. Five layers give $G=\pm\sqrt3,\ \pm1,\ 0$.

| Block | Mass, electrons and holes ($m_0$) | Outer band edges (meV) |
|---|---|---|
| $g=\sqrt3$ | 0.0626 | ± 693 |
| $g=1$ | 0.0361 | ± 400 |
| $G=0$ | cone, $v$ = 9.87 × 10⁵ m/s | none |

Here $m_0$ is the free-electron mass. All electron and hole bands touch at $E=0$, so the overlap is zero. Overlap means the highest edge among the lower roots minus the lowest edge among the upper roots.

## Prediction by reasoning

1. **Larger $\gamma_1$.** The touching bands live on $\beta$ sites at $\kappa=0$ and gain curvature by mixing with $\alpha$ levels a distance $\gamma_1g$ away. A larger distance means weaker mixing and heavier carriers. The cone has $G=0$ and does not respond.
2. **Larger $\gamma_0$.** The mixing enters squared, so the masses fall, to first order by twice the relative change. The cone velocity rises in proportion. Levels at $\kappa=0$ stay put.
3. **A sixth layer.** For even $N$ no $G$ vanishes, so the cone is replaced by a light massive pair. The largest $G$ moves towards 2, so the heaviest mass grows.
4. **Negative $\gamma_2$.** The $\beta$ levels move down by an amount proportional to $g^2$. The cone stays, the pairs sink, and an overlap appears.
5. **Positive $\gamma_4$.** It adds to $\gamma_0$ in the electron blocks and subtracts in the hole blocks. Electrons become lighter and holes heavier; the cone does not respond.
6. **Positive $\Delta$.** In the cone it separates the $\alpha$ level from the $\beta$ level and opens a gap. In a pair, both touching states are $\beta$ states, so no gap opens there.
7. **$\Delta$ with $\gamma_2$ already present.** The sign of $\Delta$ now matters, because it decides whether the upper or the lower edge of the cone moves.

## Calculation

**1. $\gamma_1$ raised by 10 %.** Since $m\propto\gamma_1$, both masses rise by 10.0 %. The outer edge at $\gamma_1\sqrt3$ moves from 693 to 762 meV.

**2. $\gamma_0$ raised by 10 % instead.** Since $m\propto\gamma_0^{-2}$, both masses fall by 17.4 %. The velocity of the cone rises to 1.09 × 10⁶ m/s.

**3. Five layers become six.** The positive values of $G$ are now 1.80, 1.25 and 0.445, with masses 0.0651, 0.0450 and 0.0161 $m_0$. The heaviest mass grows by 4.03 %.

The density of states just above $E=0$ also responds. Per spin, corner and area, a parabolic band contributes $m/(2\pi\hbar^2)$, whereas the cone's contribution vanishes as $E\to0$. The total is proportional to the sum of the positive $G$ values. That sum goes from 2.73 to 3.49, a rise of 27.9 %. This exceeds the relative increase in the number of layers.

**4. $\gamma_2$ set to an assumed −20 meV in the five-layer stack.** The touching energies become −30.0 meV for $g=\sqrt3$ and −10.0 meV for $g=1$, while the cone remains at zero. The overlap is

$$W=2|\gamma_2|\cos^2\frac{\pi}{N+1}\qquad(N\ \text{odd},\ \Delta=\gamma_5=0),$$

which is 30.0 meV here. As $N\to\infty$ it tends to the bulk value $2|\gamma_2|$, or 40.0 meV.

Now let the stack be neutral at zero temperature, with $N$ of its $2N$ bands filled in total and carriers near the corners alone. A Fermi level at or below the lowest touching energy would leave holes without electrons; one at or above zero would leave electrons without holes. It therefore lies in between: the $g=\sqrt3$ pair holds electrons and the cone holds holes. Reversing the sign of $\gamma_2$ keeps $W$ and exchanges these roles.

The masses of the $g=\sqrt3$ pair change too: $m_e$ falls and $m_h$ rises, each by $|\gamma_2|g/(2\gamma_1)$, or 4.33 %.

**5. $\gamma_4$ set to an assumed 0.1 eV, with $\gamma_2$ back at zero.** For $g=\sqrt3$ the electron mass falls by 10.6 % and the hole mass rises by 12.6 %. The first-order estimate $2\gamma_4g/\gamma_0$ is 11.5 % for both and lies between the two. The touching energies do not move, since $\gamma_4$ enters multiplied by $\kappa$.

**6. $\Delta$ set to an assumed 8 meV, with $\gamma_4$ back at zero.** The cone becomes

$$E=\frac{\Delta}{2}\pm\sqrt{\frac{\Delta^2}{4}+\gamma_0^2\sigma^2},$$

with a gap of 8 meV between its edges at 0 and $\Delta$. Both pairs still touch at zero, so the stack as a whole has no gap. Electrons become lighter and holes heavier by the fraction $\Delta/(\gamma_1g)$. This is 1.15 % for $g=\sqrt3$ and 2.00 % for $g=1$, so the lighter pair responds more strongly.

The $g=1$ masses alone cannot tell $\Delta$ from $\gamma_5$. With $\Delta=0$ and $\gamma_5$ = 16.0 meV, the term $\tfrac12\gamma_5g^2$ changes the $g=1$ masses just as $\Delta$ did. The cone, however, stays ungapped because $G=0$.

**7. $\Delta$ added to the stack of change 4.** For $\Delta$ = +8 meV the lower edge of the cone stays at zero, and the overlap remains 30.0 meV. For $\Delta$ = −8 meV the lower edge drops to $\Delta$. It is still the highest hole edge, since the next one lies at $\gamma_2/2$. The overlap shrinks to 22.0 meV.

Once $\Delta$ falls below $\gamma_2/2$, the hole band of the $g=1$ pair takes over as the highest. The overlap then stays at $|\gamma_2|$, or 20.0 meV, as long as the level order assumed for the pairs persists.

## Summary for five layers

Masses refer to the $g=\sqrt3$ pair. Changes 1, 2, 4, 5 and 6 are each made alone from the starting point.

| Change | $m_e$ | $m_h$ | $G=0$ block | Overlap |
|---|---|---|---|---|
| $\gamma_1$ up | +10.0 % | +10.0 % | unchanged | zero |
| $\gamma_0$ up | −17.4 % | −17.4 % | faster | zero |
| $\gamma_2<0$ | −4.33 % | +4.33 % | unchanged | 30.0 meV |
| $\gamma_4>0$ | −10.6 % | +12.6 % | unchanged | zero |
| $\Delta>0$ | −1.15 % | +1.15 % | gap $\Delta$ | zero |

The factor $G$ orders these responses. Terms multiplied by $G$ or $G^2$ leave the cone untouched, while $\gamma_0$ and $\Delta$ reach it directly. Terms odd in $G$ act with opposite sign in the electron and hole blocks: $\gamma_1$ sets the distance to the $\alpha$ level on either side, and $\gamma_4$ makes the two masses unequal.